Why lambda of a two-dimensional parabolic band does not depend on doping

**The decision: how fine a phonon mesh**

Someone computing the electron–phonon coupling constant λ for a lightly doped two-dimensional semiconductor must choose a mesh of phonon wavevectors q, and may want to keep it while the carrier density changes. Phonons couple electrons on the Fermi circle if q is no longer than its diameter. At low density few mesh points meet this condition, which suggests that λ should fall with the density. In the model below it does not. A doping trend found on a fixed mesh can therefore be an error of sampling.

The model is a parabolic band, ε = ħ²k²/2m, with spin factor 2 and g_v equal valleys. One optical branch of energy E₀ = ħω₀ (w0 in the numerical output) scatters electrons within their valley. Its matrix element g, an energy, depends on neither momentum nor density, which leaves out screening by the carriers. The carrier density is n, the cell area A, and the Fermi energy E_F is measured from the band bottom. I use the Fermi-surface definition of λ, which presumes E_F ≫ E₀ and kT ≪ E_F.

**λ from the density of states**

Let N be the density of states per spin, valley and cell. Using k dk = (m/ħ²) dε,

N = A ∫ d²k/(2π)² δ(ε_k − E_F) = (A/2π)(m/ħ²) = Am/(2πħ²).

The Fermi energy has dropped out. A ring of states of energy width dE has perimeter 2πk_F and thickness m dE/(ħ²k_F). As k_F grows, the ring becomes longer and thinner, and its area stays the same.

The Eliashberg function sums g² over pairs of Fermi-surface states k and k′ and divides by the density of states per spin, g_v N. Each valley contributes N² to the pair sum, so

α²F(E) = [1/(g_v N)] g_v N² g² δ(E − E₀) = N g² δ(E − E₀),

λ = 2 ∫ dE α²F(E)/E = 2Ng²/E₀.

With N, g and E₀ fixed, λ is independent of n.

**How the shrinking region is compensated**

Two points on the Fermi circle are at most 2k_F apart, so the coupled phonons fill the disc q ≤ 2k_F. Counting electrons gives its size:

n = 2g_v πk_F²/(2π)² = g_v k_F²/(2π).

The Brillouin zone has area (2π)²/A. If the disc fits inside, it holds the fraction

f = π(2k_F)² A/(2π)² = Ak_F²/π = 2nA/g_v

of the phonons in the branch. The region shrinks in proportion to n as the density is reduced.

For the coupling of one phonon, define λ_q so that its average over the zone is λ. Both the pair sum and the density of states carry a factor g_v, which cancels:

λ_q = [2g²/(NE₀)] J(q),

J(q) = A ∫ d²k/(2π)² δ(ε_k − E_F) δ(ε_{k+q} − E_F).

Put q along x and use the two energies as integration variables. The magnitude of their Jacobian is

(ħ²/m)² |k_x k_y − (k_x + q)k_y| = (ħ²/m)² q|k_y|.

Both deltas are satisfied where two circles displaced by q cross. There k_x = −q/2 and k_y = ±√(k_F² − q²/4). The two crossings contribute equally:

J(q) = (A/4π²) · 2(m/ħ²)² / [q√(k_F² − q²/4)]
= A(m/ħ²)² / [π²q√(4k_F² − q²)].

Since m/ħ² = 2πN/A, this is J = 4N²/[Aq√(4k_F² − q²)]. Inserting it and using 2Ng²/E₀ = λ gives

λ_q = 4λ/[Aq√(4k_F² − q²)] for q < 2k_F, and zero beyond.

The contribution of all phonons with q < Q ≤ 2k_F is

A ∫₀^Q (q dq/2π) λ_q = (2λ/π) ∫₀^Q dq/√(4k_F² − q²) = λ(2/π) arcsin(Q/2k_F).

At Q = 2k_F this returns λ. The mean of λ_q inside the disc is therefore λ/f, which grows as 1/n while the disc shrinks as n. The number of Fermi-surface pairs per valley and per energy squared, N², does not change; the pairs are shared among fewer phonons, and each phonon serves more of them.

The distribution inside the disc is uneven. λ_q diverges at q → 0, where the circles nearly coincide, and at q → 2k_F, where they touch. Both divergences are integrable. The product q√(4k_F² − q²) is largest at q = √2 k_F, where it equals 2k_F², so the smallest coupling in the disc is 2λ/(Ak_F²) = 2λ/(πf).

**Numbers for three densities**

Take m = 0.6 m_e, two valleys, a hexagonal cell with lattice constant 0.36 nm, E₀ = 60 meV and g = 100 meV. Then A = 0.1122 nm² and N = 0.1407 eV⁻¹, so

λ = 2 × 0.1407 × (0.100)²/0.060 = 0.047.

These settings are held fixed while the density changes.

- n = 0.5 × 10¹⁴ cm⁻²: E_F = 100 meV, f = 0.056, mean λ_q = 0.84.
- n = 1.0 × 10¹⁴ cm⁻²: E_F = 200 meV, f = 0.112, mean λ_q = 0.42.
- n = 2.0 × 10¹⁴ cm⁻²: E_F = 399 meV, f = 0.224, mean λ_q = 0.21.

In each row f times the mean gives 0.047. The largest disc has radius 5.0 nm⁻¹ and fits inside the zone, whose inscribed circle has radius 10.1 nm⁻¹.

The distribution over q was tested by summing pairs of states on a k grid, with each delta replaced by a Gaussian of standard deviation 3 meV. At all three densities, phonons with q < k_F supplied 0.333 of λ and those with q < √2 k_F supplied 0.500. The arcsine formula gives 1/3 and 1/2.

**What a coarse mesh does**

A 12×12 mesh has 144 points, of which 7, 19 and 31 lie in the disc at the three densities, counting q = 0. The neighbour spacing is one sixth of the inscribed radius, 10.08/6 = 1.68 nm⁻¹. At the lowest density the disc holds q = 0 and its six nearest neighbours. With 2k_F = 2.507 nm⁻¹, each neighbour has

λ_q = 4 × 0.0469/[0.1122 × 1.68 × √(2.507² − 1.68²)] = 0.53.

If q = 0 is dropped because λ_q diverges there, the mesh average is 6 × 0.53/144 = 0.022, less than half of the true value. The six points lie close to the minimum of λ_q, and the strong coupling near the centre and near the rim of the disc is missed.

At the middle density there are three shells of six points, at 1, √3 and 2 spacings, with λ_q = 0.32, 0.28 and 0.44. Their mesh average is 0.043. At the highest density these shells have 0.21, 0.14 and 0.13, and twelve more points at √7 spacings have 0.16. The average is 0.034. This fixed mesh, with q = 0 dropped, thus reports 0.022, 0.043 and 0.034 for a quantity that stays at 0.047. A mesh shifted off q = 0 gives other errors. These figures hold for sharp deltas; smearing changes them, but cannot supply matrix elements that were not sampled. With smearing, λ_q at q = 0 is finite and grows as the inverse of the width, so keeping that point can reverse the sign of the error: Gaussians of standard deviation 25 meV on the same 12×12 mesh, with q = 0 kept, give about 0.05, 0.07 and 0.07.

To keep the same number of points in the disc, an M×M mesh needs M ∝ n^(−1/2). If M could follow this rule exactly, the pattern of points relative to the disc would be fixed and no false trend would appear. But M is a whole number, and after rounding a point can land close to the rim, where λ_q diverges: M = 36, 25 and 18 give 0.042, 0.051 and 0.042 at the three densities. Nor does the rule remove the error common to all densities. For that the mesh must be refined until λ settles, for instance by interpolating the matrix elements. With sharp deltas and q = 0 dropped this is slow and uneven: at the lowest density, meshes from 90×90 to 109×109 give values scattered between 0.041 and 0.051. If g is smooth over the disc, it is cheaper to average g² over pairs of Fermi-surface points and use λ = 2N⟨g²⟩/E₀.

**Which assumptions carry the result**

Constant g is sufficient but not necessary: a g that depends only on the angle between k and k′ also leaves λ independent of density. A dependence on the length of q generally does not. Suppose that g² ∝ q², at fixed E₀. The average of |k′ − k|² over two independent points on the circle is 2k_F², because the average of k·k′ vanishes. Then λ ∝ k_F² ∝ n, and four times the density gives four times λ.

With constant g, the result also depends on the band being two-dimensional. In three dimensions, the Fermi surface has area ∝ k_F² and the shell thickness is still ∝ 1/k_F, so N and λ grow as k_F.

A circular Fermi line is not needed. For masses m_x and m_y, rescaling the two momentum axes makes the ellipse a circle and replaces m by √(m_x m_y) in N. The coupled region becomes an ellipse, and λ remains independent of density.

If there are exactly two valleys, scattering between them adds a separate term. If its matrix element g′ and phonon energy E′ are constant, the same pair count gives 2Ng′²/E′. Its phonons fill discs around the wavevectors that join the valleys, and the mesh must resolve those as well.

**Is a fixed phonon frequency consistent?**

The carriers themselves soften the phonons, so a fixed E₀ needs justification. Let a frozen distortion produce the potential 2u cos(qx). At fixed chemical potential, the second-order energy per cell, spin and valley is

δΩ = −2u²A P∫_{k<k_F} d²k/(2π)² 1/(ε_{k+q} − ε_k),

where P denotes the principal value and the factor 2 counts the couplings to k + q and k − q. The denominator is (ħ²/2m)(q² + 2kq cos θ). The principal value of the angular integral of 1/(q² + 2kq cos θ) is 2π/[q√(q² − 4k²)] for k < q/2 and zero for k > q/2. For q < 2k_F the radial integral therefore stops at q/2:

δΩ = −2u² (A/4π²)(2m/ħ²)(2π/q) ∫₀^{q/2} k dk/√(q² − 4k²).

The last integral is q/4, so δΩ = −u²Am/(2πħ²) = −Nu². Neither q nor k_F remains. Within this static response, all coupled phonons soften equally at every density. Beyond 2k_F the integral stops at k_F, and the response falls by the factor 1 − √(1 − 4k_F²/q²). Diagonalizing the electrons in a weak cosine potential confirmed both regimes: the response was 1.00 N at q = 1.2k_F and 0.40 N at q = 2.5k_F.

To find the shift, let E_b and g_b be the phonon energy and coupling without the carriers. Give the modes q and −q the same real amplitude β in a crystal of N_c cells. The lattice energy is 2E_bβ², and u = 2g_bβ/√N_c. Summing −Nu² over cells, two spins and g_v valleys gives −8g_vNg_b²β². The total is

2E_bβ²[1 − 4g_vNg_b²/E_b].

The bracket rescales the stiffness, hence the squared frequency: E₀² = E_b² − 4g_vNg_b²E_b. For a given force per displacement, g² is inversely proportional to the phonon energy, so g_b²E_b = g²E₀. Therefore

E_b² = E₀² + 4g_vNg²E₀ = E₀²(1 + 2g_vλ).

Here E_b = 60 × √(1 + 4 × 0.0469) = 65.4 meV. Using the undoped phonon energy and coupling would give λE₀²/E_b² = 0.039 in place of 0.047. The frequency should thus be taken from the doped system, at a wavevector inside the disc.

The static picture fails at small q, where the lattice moves too fast for the electrons to follow. The boundary is roughly q = ω₀/v_F. Since ħv_Fk_F = 2E_F, phonons below it carry the part (2/π) arcsin(E₀/4E_F) of λ: 10% at the lowest density and 2% at the highest. The static picture also fails near q = 2k_F. At the phonon frequency, the response there is 0.72, 0.80 and 0.86 of its static value at the three densities, so these phonons soften less. The affected region near the rim carries 39%, 26% and 18% of λ. Hold the undoped phonon energy and the force per displacement fixed. If each phonon is treated as one sharp line at its shifted energy, with unchanged weight, λ comes out about 4%, 2% and 1% below its value with the static response. That drop belongs to the sharp-line approximation. With the full phonon spectral function, the integral over 1/E gives, by the Kramers–Kronig relation, the phonon propagator at zero frequency, which contains only the static response. Without Coulomb screening, the phonon peaks thus move with q and density, but λ keeps its static value at this order.

Coulomb screening is the larger omission. If the distortion shifts both valleys alike, static screening divides a bare g by 1 + q_s/q, with q_s about 9 nm⁻¹ for a dielectric constant of 5. This exceeds 2k_F at all three densities. A constant bare g would then be weakened over the whole disc, and λ would rise about threefold from the lowest density to the highest. This is avoided if the distortion creates no net charge, for instance by shifting two valleys oppositely. Valleys at the points X and Y of a square lattice allow that. The two valleys of a hexagonal cell do not: they lie at K and −K, and without magnetism time reversal makes a constant g the same in both. For the cell used here, constant g is therefore an idealization that isolates the counting of phonons. Screening would add a real doping trend to the false one caused by the mesh.

**Where the constancy ends**

When E_F is comparable with E₀, the Fermi-surface λ no longer equals the enhancement of the electron mass. At zero temperature and to one-phonon order, with energies E and ξ measured from the Fermi level,

Σ(E) = g²N [∫₀^∞ dξ/(E − ξ − E₀) + ∫_{−E_F}^0 dξ/(E − ξ + E₀)].

The first integral has a divergent constant, set in reality by the top of the band, which drops out of the slope when that top is far away:

−dΣ/dE at E = 0
= g²N [∫₀^∞ dξ/(ξ + E₀)² + ∫_{−E_F}^0 dξ/(E₀ − ξ)²]
= g²N [2/E₀ − 1/(E₀ + E_F)]
= λ[1 − E₀/(2(E₀ + E_F))],

because g²N = λE₀/2. The factor is 0.81, 0.88 and 0.93 at the three densities. The mass enhancement does depend on doping, rising from 0.038 to 0.044. As E_F → 0 the factor tends to 1/2: the filled states are gone, and virtual emission into empty states remains.

Nonparabolicity also raises λ with density. For E(1 + αE) = ħ²k²/2m, N is multiplied by 1 + 2αE at the Fermi level. Solving the quadratic for E turns this into √(1 + 4αE_F), where E_F is the parabolic value listed above. With α = 0.3 eV⁻¹ the factor runs from 1.06 to 1.22, and λ from 0.050 to 0.057.

Temperature is harmless here. Thermal averaging multiplies N by 1/(1 + e^{−μ/kT}), with μ the chemical potential above the band bottom. At 15 K, kT is 1.3 meV and the loss at the lowest density is below 10⁻³³.

**Beside a real material**

The parameters are rough values in the regime of one layer of lithium-doped ZrNCl, a layered superconductor with two electron valleys. With two formula units per cell, the densities correspond to about 0.03, 0.06 and 0.11 electrons per formula unit. The value g = 100 meV is a round choice, and λ = 0.047 describes one branch and one channel. It is not the material's total coupling and should not be used to estimate a transition temperature. A real band is not strictly parabolic, which for the assumed α moves λ by 6 to 22%. Nor should g within a valley be expected to stay constant, because the valleys lie at K and −K and the carriers screen such a coupling. Since λ ∝ g², even a 10% rise in g raises λ by 21%.

For a material close to this model, a computed doping trend is best split into the changes of N, of ⟨g²⟩ on the Fermi line and of the phonon energy inside the disc. This split assumes that the phonon energy varies little over the disc, because λ contains the average of g² divided by the phonon energy, not the ratio of two averages. If that holds, and all three are flat while λ still varies, the sampling of q and the smearing are the first things to examine. If E_F is not well above E₀, the energy dependence of the self-energy has to be kept, since one Fermi-surface number no longer describes the coupling. The basic values for each density (k_F, E_F, f, the mean and minimum of λ_q, and the mass and nonparabolic factors) are in the numerical output.

Calculated quantities

```
band mass: 0.6 m_e; valleys: 2
lattice constant: 0.36 nm; cell area: 0.1122 nm^2
phonon energy: 60 meV; coupling g: 100 meV
N per spin, valley and cell: 0.1407 1/eV
lambda from formula: 0.0469
largest circle inside the zone: radius 10.08 1/nm
--- density 0.5e14 cm^-2
electrons per cell: 0.0561
kF: 1.253 1/nm; 2kF: 2.507 1/nm; EF: 99.7 meV
fraction of phonons in disc: 0.0561
lambda_q in disc: mean 0.835, minimum 0.532
lambda from explicit pair sum: 0.0469
share of lambda from q<kF: 0.333; q<sqrt2 kF: 0.500
points of 12x12 mesh in disc, Gamma included: 7
mass enhancement / lambda: 0.812
nonparabolic factor on lambda: 1.058
share of lambda from q<w0/vF: 0.096
--- density 1.0e14 cm^-2
electrons per cell: 0.1122
kF: 1.772 1/nm; 2kF: 3.545 1/nm; EF: 199.5 meV
fraction of phonons in disc: 0.1122
lambda_q in disc: mean 0.418, minimum 0.266
lambda from explicit pair sum: 0.0469
share of lambda from q<kF: 0.333; q<sqrt2 kF: 0.500
points of 12x12 mesh in disc, Gamma included: 19
mass enhancement / lambda: 0.884
nonparabolic factor on lambda: 1.113
share of lambda from q<w0/vF: 0.048
--- density 2.0e14 cm^-2
electrons per cell: 0.2245
kF: 2.507 1/nm; 2kF: 5.013 1/nm; EF: 399.0 meV
fraction of phonons in disc: 0.2245
lambda_q in disc: mean 0.209, minimum 0.133
lambda from explicit pair sum: 0.0469
share of lambda from q<kF: 0.333; q<sqrt2 kF: 0.500
points of 12x12 mesh in disc, Gamma included: 31
mass enhancement / lambda: 0.935
nonparabolic factor on lambda: 1.216
share of lambda from q<w0/vF: 0.024
--- contrasts and neglected effects
lambda ratio if g^2 ~ q^2, density x4: 4.000
3D density-of-states ratio, kF x2: 2.003
static response / DOS at q=1.2kF: 0.9999
static response / DOS at q=2.5kF: 0.4000
phonon energy without band electrons: 65.4 meV
softening by band electrons: 5.4 meV
nonparabolicity alpha: 0.3 1/eV
kT at 15 K: 1.29 meV
log10 of thermal loss of N, lowest density: -33.5
```
